# The Biersack-Haggmark scattering triangle and its correction length: a program that tests the result

```python
"""Scattering triangle for a repulsive central potential (centre-of-mass frame):
    cos(theta/2) = (p + rho + delta) / (r0 + rho)
p: impact parameter, r0: closest approach, theta: deflection angle,
rho: sum of the two trajectory curvature radii at closest approach,
delta: sum over particles of (distance from centre of curvature to the
incoming asymptote, minus curvature radius).
Inside the functions, energies are in units of the centre-of-mass energy and
lengths in units of the screening length a; eps = a*Ec/(Z1*Z2*e^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(160)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
AMP = np.array([0.1818, 0.5099, 0.2802, 0.02817])
DEC = np.array([3.2, 0.9423, 0.4029, 0.2016])


def universal(eps):
    """Universal screened potential and its repulsive force."""
    def pot(r):
        r = np.asarray(r, float)
        return np.exp(-r[..., None] * DEC) @ AMP / (eps * r)

    def force(r):
        r = np.asarray(r, float)
        ex = np.exp(-r[..., None] * DEC)
        return (ex @ AMP / r**2 + ex @ (AMP * DEC) / r) / eps
    return pot, force


def closest(p, pot):
    return brentq(lambda r: float(1 - pot(r) - (p / r)**2), p, p + 200,
                  xtol=1e-14, rtol=1e-14)


def deflection(p, pot):
    """Classical scattering integral with r = r0/(1-w^2)."""
    r0 = closest(p, pot)
    u = 1 - nodes**2
    radial = 1 - pot(r0 / u) - (p * u / r0)**2
    return np.pi - 2 * p / r0 * np.sum(weights * 2 * nodes / np.sqrt(radial))


def triangle(p, pot, force):
    """r0, rho, theta from the integral, and the delta it requires."""
    r0 = closest(p, pot)
    rho = float(2 * (1 - pot(r0)) / force(r0))
    th = deflection(p, pot)
    return r0, rho, th, (r0 + rho) * np.cos(th / 2) - p - rho


def angle_from(p, r0, rho, delta):
    return 2 * np.arccos((p + rho + delta) / (r0 + rho))


FIT = (0.99229, 0.011615, 0.0071222, 9.3066, 14.813)


def delta_fit(eps, p, r0):
    """Biersack-Haggmark correction, constants for the universal potential."""
    c1, c2, c3, c4, c5 = FIT
    q = np.sqrt(eps)
    A = 2 * eps * (1 + c1 / q) * p**((c2 + q) / (c3 + q))
    inv_G = (np.sqrt(1 + A * A) - A) * (c4 + eps) / (c5 + eps)
    return A * (r0 - p) / (1 + 1 / inv_G)


# ---------- worked collision: inputs ----------
Z1, Z2, m1, m2 = 5, 14, 11.0, 28.0
E_lab, p_ang = 10000.0, 0.10                       # eV, angstrom
M = m1 + m2
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
a0 = const.physical_constants["Bohr radius"][0] * 1e10
a = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)
Ec = E_lab * m2 / M
eps = a * Ec / (Z1 * Z2 * e2)
pot, force = universal(eps)
p = p_ang / a
r0, rho, theta, delta = triangle(p, pot, force)

# ---------- Newtonian motion of both particles ----------
mu = m1 * m2 / M
v_in = np.sqrt(2 / mu)
start = np.array([-60.0, p])
vel = np.array([v_in, 0.0])
state0 = np.concatenate([m2 / M * start, -m1 / M * start,
                         m2 / M * vel, -m1 / M * vel])


def newton(t, s):
    d = s[:2] - s[2:4]
    r = np.hypot(d[0], d[1])
    f = float(force(r)) * d / r
    return np.concatenate([s[4:], f / m1, -f / m2])


def radial_speed(t, s):
    return np.dot(s[:2] - s[2:4], s[4:6] - s[6:8])


radial_speed.direction = 1
run = solve_ivp(newton, (0, 130 / v_in), state0, method="DOP853",
                rtol=1e-12, atol=1e-13, dense_output=True, events=radial_speed)
assert run.success and len(run.t_events[0]) == 1
t_apse = run.t_events[0][0]
at_apse = run.sol(t_apse)
sep = at_apse[:2] - at_apse[2:4]
r0_run = np.hypot(*sep)
end = run.y[:, -1]
v_rel = end[4:6] - end[6:8]
theta_run = np.arctan2(v_rel[1], v_rel[0])
assert abs(r0_run - r0) < 1e-7
assert abs(theta_run - theta) < 1e-6
assert abs(sep[1] / r0_run - np.cos(theta_run / 2)) < 1e-6  # apse bisects

# circles through three neighbouring points of each trajectory
h = 0.01 * r0_run / np.hypot(*(at_apse[4:6] - at_apse[6:8]))
three = run.sol(np.array([t_apse - h, t_apse, t_apse + h]))


def circle(pts):
    A = 2 * np.array([pts[1] - pts[0], pts[2] - pts[1]])
    sq = np.sum(pts**2, axis=1)
    c = np.linalg.solve(A, np.diff(sq))
    return c, np.hypot(*(c - pts[1]))


cen1, rad1 = circle(three[:2].T)
cen2, rad2 = circle(three[2:4].T)
del1 = cen1[1] - m2 / M * p - rad1
del2 = -m1 / M * p - cen2[1] - rad2
assert abs(rad1 / (rho * m2 / M) - 1) < 1e-3
assert abs(rad2 / (rho * m1 / M) - 1) < 1e-3
assert abs(np.hypot(*(cen1 - cen2)) - (r0 + rho)) < 1e-3 * (r0 + rho)
assert abs(del1 + del2 - delta) < 1e-3
cos_run = (p + rad1 + rad2 + del1 + del2) / (r0_run + rad1 + rad2)
assert abs(cos_run - np.cos(theta / 2)) < 1e-4


# ---------- delta as an integral over the bend ----------
def curvature(r):
    return force(r) * p / (2 * r * (1 - pot(r))**1.5)


ts = np.linspace(t_apse, run.t[-1], 20001)
S = run.sol(ts)
dist = np.hypot(S[0] - S[2], S[1] - S[3])
wx, wy = S[4] - S[6], S[5] - S[7]
left_to_turn = theta - np.arctan2(wy, wx)
delta_int = simpson(np.sin(left_to_turn) * (1 - curvature(dist) * rho)
                    * np.hypot(wx, wy), x=ts)
assert abs(delta_int - delta) < 1e-5
assert np.all(np.diff(curvature(np.geomspace(r0, 50, 400))) < 0)
assert delta > 0


# a force with F/r rising from the centre can give a negative delta
def bump(r):
    return 0.1 * np.exp(-np.asarray(r, float)**4)


def bump_force(r):
    return 0.4 * r**3 * np.exp(-r**4)


delta_bump = triangle(0.2, bump, bump_force)[3]
assert delta_bump < -1e-3


# ---------- Coulomb case, lengths in units of b ----------
def coul(r):
    return 2 / r


def coul_force(r):
    return 2 / r**2


for pc in (0.2, 1.0, 5.0):
    rc, rhoc, thc, dc = triangle(pc, coul, coul_force)
    s = np.hypot(pc, 1)
    G = 1 / (np.sqrt(1 + pc**2) - pc)
    assert abs(thc - 2 * np.arctan(1 / pc)) < 1e-8
    assert abs(rc - 1 - s) < 1e-10 and abs(rhoc - pc**2) < 1e-8
    assert abs(dc - pc / (s + pc)) < 1e-6
    assert abs(dc - pc * (rc - pc) / (1 + G)) < 1e-6
rc, rhoc, thc, dc = triangle(200.0, coul, coul_force)
glancing = angle_from(200.0, rc, rhoc, 0.0) / thc
assert abs(glancing - np.sqrt(2)) < 0.01

# ---------- recoil energy and laboratory angle ----------
T = 4 * m1 * m2 / M**2 * E_lab * np.sin(theta / 2)**2
psi = np.arctan2(np.sin(theta), np.cos(theta) + m1 / m2)
kick = end[6:8] - state0[6:8]
T_run = 0.5 * m2 * np.dot(kick, kick) * Ec
ion = end[4:6] - state0[6:8]
assert abs(T_run / T - 1) < 1e-5
assert abs(np.arctan2(ion[1], ion[0]) - psi) < 1e-5

# ---------- accuracy of the approximate corrections ----------
survey = []
for ee in (0.01, 0.1, 1.0, 10.0):
    pp, ff = universal(ee)
    err0, errf = [], []
    for B in (0.1, 0.3, 1.0, 3.0):
        R, C, th, d = triangle(B, pp, ff)
        assert d > 0
        err0.append(abs(angle_from(B, R, C, 0.0) - th))
        errf.append(abs(angle_from(B, R, C, delta_fit(ee, B, R)) - th))
    survey.append((ee, np.degrees(max(err0)), np.degrees(max(errf))))
worst0 = max(row[1] for row in survey)
worstf = max(row[2] for row in survey)
assert worstf < 0.25 * worst0

# ---------- printed results ----------
deg = np.degrees
print(f"ion Z1 = {Z1}, m1 = {m1:.0f} u; target Z2 = {Z2}, m2 = {m2:.0f} u")
print(f"laboratory energy E = {E_lab:.0f} eV")
print(f"centre-of-mass energy Ec = {Ec:.1f} eV")
print(f"e^2 = {e2:.4f} eV angstrom")
print(f"screening length a = {a:.5f} angstrom")
print(f"reduced energy eps = {eps:.4f}")
print(f"impact parameter p = {p_ang:.4f} angstrom, p/a = {p:.4f}")
print(f"V(r0) = {float(pot(r0)) * Ec:.1f} eV")
print(f"-V'(r0) = {float(force(r0)) * Ec / a:.0f} eV/angstrom")
print(f"closest approach r0 = {r0 * a:.5f} angstrom")
print(f"curvature radius sum rho = {rho * a:.5f} angstrom")
print(f"rho1, rho2 = {rho*a*m2/M:.5f}, {rho*a*m1/M:.5f} angstrom")
print(f"rho1, rho2 from circles = {rad1*a:.5f}, {rad2*a:.5f} angstrom")
print(f"delta from scattering integral = {delta * a:.6f} angstrom")
print(f"delta from curvature integral = {delta_int * a:.6f} angstrom")
print(f"delta from circles = {(del1 + del2) * a:.6f} angstrom")
print(f"delta fitted = {delta_fit(eps, p, r0) * a:.6f} angstrom")
print(f"triangle leg p+rho+delta = {(p + rho + delta) * a:.5f} angstrom")
print(f"triangle hypotenuse r0+rho = {(r0 + rho) * a:.5f} angstrom")
print(f"cos(theta/2) = {np.cos(theta / 2):.6f}")
print(f"theta from scattering integral = {deg(theta):.4f} deg")
print(f"theta from Newtonian motion = {deg(theta_run):.4f} deg")
print(f"laboratory angle psi = {deg(psi):.3f} deg")
print(f"recoil energy T = {T:.1f} eV = {T * const.e:.4e} J")
print("table: p, r0, rho, delta (angstrom); theta exact, delta=0, fit (deg)")
for pa in (0.02, 0.05, 0.10, 0.20, 0.40):
    B = pa / a
    R, C, th, d = triangle(B, pot, force)
    t0 = angle_from(B, R, C, 0.0)
    tf = angle_from(B, R, C, delta_fit(eps, B, R))
    print(f"{pa:.2f} {R*a:.5f} {C*a:.5f} {d*a:.5f}"
          f"  {deg(th):.3f} {deg(t0):.3f} {deg(tf):.3f}")
print("fit constants C1..C5 (dimensionless):", *FIT)
print("largest angle error for p/a = 0.1, 0.3, 1, 3: eps, delta=0, fit (deg)")
for ee, z, f in survey:
    print(f"{ee:.2f} {z:.2f} {f:.2f}")
print(f"Coulomb, p = 200 b: theta(delta=0)/theta = {glancing:.4f}")
print(f"V/Ec = 0.1 exp(-r^4), p = 0.2: delta = {delta_bump:.5f} (range units)")
print("done: every assertion held")
```

Running it gives:

```
ion Z1 = 5, m1 = 11 u; target Z2 = 14, m2 = 28 u
laboratory energy E = 10000 eV
centre-of-mass energy Ec = 7179.5 eV
e^2 = 14.3996 eV angstrom
screening length a = 0.14272 angstrom
reduced energy eps = 1.0166
impact parameter p = 0.1000 angstrom, p/a = 0.7007
V(r0) = 3234.2 eV
-V'(r0) = 40062 eV/angstrom
closest approach r0 = 0.13490 angstrom
curvature radius sum rho = 0.19696 angstrom
rho1, rho2 = 0.14141, 0.05555 angstrom
rho1, rho2 from circles = 0.14142, 0.05556 angstrom
delta from scattering integral = 0.010629 angstrom
delta from curvature integral = 0.010629 angstrom
delta from circles = 0.010628 angstrom
delta fitted = 0.009930 angstrom
triangle leg p+rho+delta = 0.30759 angstrom
triangle hypotenuse r0+rho = 0.33186 angstrom
cos(theta/2) = 0.926868
theta from scattering integral = 44.0964 deg
theta from Newtonian motion = 44.0964 deg
laboratory angle psi = 32.060 deg
recoil energy T = 1141.4 eV = 1.8287e-16 J
table: p, r0, rho, delta (angstrom); theta exact, delta=0, fit (deg)
0.02 0.08420 0.00682 0.00897  133.691 145.729 132.354
0.05 0.09867 0.04441 0.01195  83.955 97.423 84.145
0.10 0.13490 0.19696 0.01063  44.096 53.024 44.735
0.20 0.22140 1.00083 0.00691  17.659 21.473 17.880
0.40 0.40980 6.67550 0.00311  4.982 6.029 4.985
fit constants C1..C5 (dimensionless): 0.99229 0.011615 0.0071222 9.3066 14.813
largest angle error for p/a = 0.1, 0.3, 1, 3: eps, delta=0, fit (deg)
0.01 8.82 0.92
0.10 10.90 1.59
1.00 13.87 1.48
10.00 12.45 1.02
Coulomb, p = 200 b: theta(delta=0)/theta = 1.4125
V/Ec = 0.1 exp(-r^4), p = 0.2: delta = -0.03857 (range units)
done: every assertion held
```
